# Scalar-relativistic radial functions near a point nucleus

Close to a point nucleus of charge $Z$, an electron confined within a distance $r$ has momentum of order $1/r$ in atomic units. Once this momentum is relativistic, its kinetic energy is of order $c/r$. The potential energy is $-Z/r$. Both scale as $1/r$, so their ratio $Z/c=Z\alpha$ is a pure number, and neither the rest energy nor the binding energy matters at small enough $r$. The limiting radial equation therefore contains no length: if $g(r)$ solves it, so does $g(\lambda r)$. Functions that only acquire a factor under this dilation are powers, $g\propto r^s$. Rotational symmetry leaves $l$ as the only other label when spin-orbit coupling is omitted, so $s$ depends on $l$ and $Z\alpha$ alone.

The argument does not give the function $s(l,Z\alpha)$. The two derivations below give

$$
g(r)\propto r^{\gamma-1},\qquad \gamma=\sqrt{l(l+1)+1-\zeta^2},\qquad \zeta=Z\alpha .
$$

Here $g$ is the full radial function, not $r$ times it, and $0<\zeta<1$.

## The Dirac equation and its radial form

Let $E$ be the energy without the rest energy, and define

$$
M(r)=1+\frac{E-V(r)}{2c^2}.
$$

For a spherical potential the upper and lower two-component spinors $\psi$ and $\chi$ obey

$$
c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\psi=2Mc^2\chi,\qquad
c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\chi=(E-V)\psi. \tag{1}
$$

Multiplying $\boldsymbol\sigma\cdot\mathbf p$ by $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$ and using the product rule for Pauli matrices gives $\sigma_r\,\boldsymbol\sigma\cdot\mathbf p=-i\partial_r+i\boldsymbol\sigma\cdot\mathbf L/r$. Since $\sigma_r^2=1$,

$$
\boldsymbol\sigma\!\cdot\!\mathbf p=-i\sigma_r\left(\partial_r-\frac{\boldsymbol\sigma\cdot\mathbf L}{r}\right).
$$

Take a spin-angular function $\Omega_\kappa$ with $\boldsymbol\sigma\cdot\mathbf L\,\Omega_\kappa=-(\kappa+1)\Omega_\kappa$. From $\boldsymbol\sigma\cdot\mathbf L=j(j+1)-l(l+1)-\tfrac34$, one finds $\kappa=-l-1$ for $j=l+\frac12$ and $\kappa=l$ for $j=l-\frac12$. The operator $\sigma_r$ conserves $j$ and reverses parity, so it exchanges the two values of $l$ belonging to that $j$. This changes $\kappa$ to $-\kappa$, and $\sigma_r\Omega_\kappa$ has $\boldsymbol\sigma\cdot\mathbf L=\kappa-1$.

Insert $\psi=g\,\Omega_\kappa$ and $\chi=-if\,\sigma_r\Omega_\kappa$ in (1). The common angular factors cancel, leaving

$$
g'=-\frac{\kappa+1}{r}g+2Mcf,\qquad
f'=\frac{\kappa-1}{r}f+\frac{V-E}{c}g. \tag{2}
$$

## First derivation: elimination and power series

Define $\phi=g'/(2Mc)$. The first equation of (2) then reads

$$
f=\phi+\frac{\kappa+1}{2Mcr}g .
$$

Differentiate this and solve for $\phi'$, taking $f'$ from (2):

$$
\begin{aligned}
\phi'={}&\frac{\kappa-1}{r}\phi+\frac{\kappa^2-1}{2Mcr^2}g+\frac{V-E}{c}g\\
&-(\kappa+1)\left[\frac{g'}{2Mcr}-\frac{g}{2Mcr^2}-\frac{M'g}{2M^2cr}\right].
\end{aligned}
$$

In the bracket $g'/(2Mcr)=\phi/r$, so the coefficient of $\phi/r$ is $(\kappa-1)-(\kappa+1)=-2$. The coefficient of $g/(2Mcr^2)$ is $\kappa^2-1+\kappa+1=\kappa(\kappa+1)$, which equals $l(l+1)$ for both values of $\kappa$. Writing $L=l(l+1)$,

$$
\phi'=-\frac2r\phi+\left[\frac{L}{2Mcr^2}+\frac{V-E}{c}\right]g+\frac{(\kappa+1)M'}{2M^2cr}g. \tag{3}
$$

No approximation has been made so far. Only the last term distinguishes the two values of $j$; it is the spin-orbit term. The scalar-relativistic equations, in the Koelling–Harmon form, omit it. With $\mu(r)=2Mcr$ they are

$$
rg'=\mu\phi,\qquad
r\phi'=-2\phi+\left[\frac L\mu+\frac{r(V-E)}c\right]g. \tag{4}
$$

Assume now that $V=-Z/r+v(r)$, with $v$ analytic at $r=0$. Then

$$
\mu=\zeta+r\left(2c+\frac{E-v}{c}\right),\qquad
\frac{r(V-E)}c=-\zeta+\frac{r(v-E)}c .
$$

Since $\mu(0)=\zeta\ne0$, $1/\mu$ is also analytic at the origin. With the column vector $y=(g,\phi)^T$, (4) becomes $ry'=A(r)y$, where $A=\sum_{k\ge0}A_kr^k$ and

$$
A_0=\begin{pmatrix}0&\zeta\\ L/\zeta-\zeta&-2\end{pmatrix}.
$$

Insert $y=r^s\sum_{n\ge0}y_nr^n$ and compare powers of $r$. The lowest power gives $A_0y_0=sy_0$, so

$$
s(s+2)=\zeta\left(\frac L\zeta-\zeta\right)=L-\zeta^2 .
$$

Adding one to both sides completes the square:

$$
(s+1)^2=L+1-\zeta^2=\gamma^2,\qquad s=-1\pm\gamma. \tag{5}
$$

The upper sign is the stated exponent. The first row of the eigenvalue equation also fixes the starting ratio, $\phi/g\to(\gamma-1)/\zeta$, and shows that $g$ has a nonzero leading coefficient.

The higher powers give

$$
\left[(s+n)-A_0\right]y_n=\sum_{k=1}^{n}A_ky_{n-k},\qquad n\ge1 .
$$

For $s=\gamma-1$, the number $s+n$ exceeds both eigenvalues of $A_0$, so the matrix on the left can always be inverted. Its inverse is bounded by a constant over $n$. Inside the radius of convergence of $A$ choose $\rho$ with $\|A_k\|\le K\rho^{-k}$. Then $z_n=\rho^n\|y_n\|$ satisfies $nz_n\le q\sum_{m<n}z_m$ for some constant $q$. The sequence that satisfies this with equality has successive ratios $(n+q)/(n+1)\to1$ and bounds $z_n$, so the series converges for $r<\rho$. The energy and the screening potential $v$ enter only $A_k$ with $k\ge1$; they change the coefficients and not the exponent.

## Second derivation: a scalar equation and a trapped slope

Return to (1) and eliminate $\chi$ before separating any angles. With $a(r)=1/(2M)$,

$$
\boldsymbol\sigma\!\cdot\!\mathbf p\;a\;\boldsymbol\sigma\!\cdot\!\mathbf p\,\psi=(E-V)\psi .
$$

Use $\sigma_i\sigma_j=\delta_{ij}+i\epsilon_{ijk}\sigma_k$ and $p_ia=ap_i-i\,\partial_ia$. In the antisymmetric part $a\,p_ip_j$ cancels, because the momentum components commute. What remains is $\boldsymbol\sigma\cdot(\nabla a\times\mathbf p)$, and $\nabla a=a'\mathbf r/r$, so

$$
\mathbf p\cdot a\,\mathbf p\,\psi+\frac{a'}r\boldsymbol\sigma\!\cdot\!\mathbf L\,\psi=(E-V)\psi. \tag{6}
$$

Omitting the term with $\boldsymbol\sigma\cdot\mathbf L$ leaves a scalar wave equation with a position-dependent mass,

$$
-\nabla\cdot\left(\frac1{2M}\nabla\psi\right)+V\psi=E\psi .
$$

For $\psi=g(r)Y_{lm}$, setting $g'/(2M)=c\phi$ gives

$$
-\frac c{r^2}(r^2\phi)'+\frac{L}{2Mr^2}g+(V-E)g=0,
$$

which is again (4). The term omitted is also the same, since $a'=-M'/(2M^2)$ and $\boldsymbol\sigma\cdot\mathbf L=-(\kappa+1)$.

This time no power series is assumed. Suppose only that $V$ is continuous for $r>0$ and that $|rV+Z|\le Cr^\delta$ near the origin, with $0<\delta\le1$. Follow the ratio $h=\phi/g$. From (4),

$$
rh'=\frac{r\phi'}g-h\frac{rg'}g=-\mu h^2-2h+\frac L\mu+\frac{r(V-E)}c. \tag{7}
$$

As $r\to0$, $\mu\to\zeta$ and $r(V-E)/c\to-\zeta$. The right side tends to a quadratic with roots $h_\pm=(-1\pm\gamma)/\zeta$. Put $h=h_++u$. The quadratic becomes $-2\gamma u-\zeta u^2$, and the corrections to it are bounded by $C'r^\delta$ for $|u|\le1$:

$$
ru'=-2\gamma u-\zeta u^2+O(r^\delta).
$$

Consider the two curves $u=\pm Br^\delta$ with $B=C'/\gamma$. On the upper curve $ru'\le(-2C'+C')r^\delta<0$, whereas the curve itself rises. On the lower curve $ru'\ge(2C'-C')r^\delta-\zeta B^2r^{2\delta}$, which is positive for small $r$, whereas the curve falls. A solution that lies between the curves therefore stays between them as $r$ increases, up to some fixed radius $r_*$.

Start solutions with $u=0$ at radii $r_n\to0$. Their values at $r_*$ lie in a closed bounded interval, so a subsequence converges. The solution through the limiting value stays between the curves at every smaller radius, because solutions depend continuously on their data. For it $h=h_++O(r^\delta)$, and

$$
\frac{rg'}g=\mu h=\zeta h_++O(r^\delta)=\gamma-1+O(r^\delta).
$$

Dividing by $r$ and integrating gives $\ln g=(\gamma-1)\ln r+\text{constant}+O(r^\delta)$, because $r^{\delta-1}$ is integrable at the origin. Hence $g=\text{constant}\times r^{\gamma-1}[1+O(r^\delta)]$.

## What each derivation assumes

Both derivations omit the same spin-orbit term and need $rV\to-Z$ with $\zeta>0$ and $\gamma$ real and positive. The range $0<\zeta<1$ ensures this for every $l$; the limit 1 comes from $l=0$, and for a given $l$ the condition is $\zeta<\sqrt{l(l+1)+1}$. They differ in what they ask of the rest of the potential. The series requires $V+Z/r$ to be analytic at the nucleus. In return it supplies every coefficient, which is useful for starting an outward integration. The trapping argument allows a remainder such as $r^{-1/2}$, for which a series in integer powers of $r$ is unavailable. It supplies the exponent and the order of the correction, but no further coefficients.

They also place the approximation differently. The first starts from a definite $j$ and removes the term that depends on it. The second removes an operator from a three-dimensional equation and never needs $j$. Neither treats the omitted term as small. It vanishes for $l=0$. For $l\ge1$ it scales near a point nucleus in the same way as the terms kept, so it does not fade as $r\to0$: its ratio to the kept coefficient of $g$ in (3) tends in size to $|\kappa+1|/(L-\zeta^2)$. For $Z=80$ and $l=1$ this is $1.21$ for $j=\frac12$ and $0.60$ for $j=\frac32$, and it falls off as $1/l$ for large $l$.

## The Dirac exponents

To see the effect of the omitted term, restore it in (3). Near the nucleus $M\propto1/r$, so $M'/M\to-1/r$, and the term becomes $-(\kappa+1)g/(\zeta r)$. It adds $-(\kappa+1)/\zeta$ to the lower-left element of $A_0$. The condition on $s$ becomes $s(s+2)=L-(\kappa+1)-\zeta^2$. Since $L=\kappa^2+\kappa$,

$$
(s+1)^2=\kappa^2-\zeta^2\equiv\gamma_\kappa^2 .
$$

This is the Dirac exponent, $s=\gamma_\kappa-1$. For $l=0$ the only value is $\kappa=-1$. The omitted term then vanishes at every $r$, and the two sets of equations coincide. For $l\ge1$,

$$
l^2<l^2+l+1<(l+1)^2,
$$

so $\gamma$ lies strictly between the Dirac values for $j=l-\frac12$ and $j=l+\frac12$. No integer square lies between $l^2$ and $(l+1)^2$, so the scalar-relativistic exponent for $l\ge1$ equals no Dirac exponent at all.

It is nevertheless a definite average. The levels $j=l\mp\frac12$ contain $2l$ and $2l+2$ states, and the weighted mean of $\kappa^2$ is

$$
\frac{l\cdot l^2+(l+1)(l+1)^2}{2l+1}=l^2-l(l+1)+(l+1)^2=l^2+l+1,
$$

by the factorization of a sum of cubes. Thus $\gamma^2$ is the weighted mean of the two $\gamma_\kappa^2$. The reason is that $\boldsymbol\sigma\cdot\mathbf L$ has zero trace over the states of fixed $l$.

Take $Z=80$, where $\zeta^2=0.340809$. For $l=1$,

$$
\gamma-1=\sqrt{3-0.340809}-1=0.6307 .
$$

The Dirac values are $\sqrt{1-0.340809}-1=-0.1881$ for $p_{1/2}$ and $\sqrt{4-0.340809}-1=0.9129$ for $p_{3/2}$. The $p_{1/2}$ large component diverges weakly at the nucleus, whereas the scalar-relativistic $p$ function vanishes there. The table lists the exponents of $g$ and the starting ratio.

| $l$ | scalar-rel. | $j=l-\frac12$ | $j=l+\frac12$ | $\phi/g$ |
|---|---|---|---|---|
| 0 | −0.1881 | none | −0.1881 | −0.3222 |
| 1 | 0.6307 | −0.1881 | 0.9129 | 1.0804 |
| 2 | 1.5805 | 0.9129 | 1.9427 | 2.7074 |
| 3 | 2.5580 | 1.9427 | 2.9572 | 4.3817 |

The numerical check measures these exponents by integrating both sets of equations from arbitrary starting data.

The agreement for $s$ states extends to the energy. Try $g=r^se^{-\lambda r}$ and $\phi=\beta g$ in (4), with $l=0$ and $V=-Z/r$. After division by $g$, the terms independent of $r$ give $s=\beta\zeta$ and $\beta(s+2)=-\zeta$, hence $s(s+2)=-\zeta^2$, which is (5) for $l=0$. The terms linear in $r$ give

$$
-\lambda=\beta\left(2c+\frac Ec\right),\qquad \beta\lambda=\frac Ec .
$$

Eliminating $\lambda$ gives $E=-2c^2\beta^2/(1+\beta^2)$. Here $\beta^2=(1-\gamma)^2/(1-\gamma^2)=(1-\gamma)/(1+\gamma)$, so $E=-c^2(1-\gamma)$, the Dirac 1s energy. Its ratio to $-Z^2/2$ is $2(1-\gamma)/\zeta^2=2/(1+\gamma)$. For $Z=80$ this is $2/1.81191=1.1038$, which turns the nonrelativistic $-87.1$ keV into $-96.1$ keV. An independent shooting calculation with (4) gives the same energy.

## The solution that is discarded

For two solutions of (4), the combination $W=g_1\phi_2-g_2\phi_1$ obeys $rW'=-2W$, so $W=k/r^2$. Let $g_1$ be the regular solution. Then

$$
\left(\frac{g_2}{g_1}\right)'=\frac{\mu W}{rg_1^2}\propto r^{-1-2\gamma},
$$

and $g_2\propto r^{-\gamma-1}$. Its norm integrand is $r^2(g^2+\phi^2+Lg^2/\mu^2)$, where the last two terms come from the small component with spin-orbit coupling omitted. Near the nucleus it behaves as $r^{-2\gamma}$, which is not integrable for $\gamma\ge\frac12$. This excludes $g_2$ for every $l\ge1$, where $\gamma^2>2$. For $s$ states it does so up to $\zeta=\sqrt3/2$, or $Z=118.68$. Above that charge a finite norm no longer selects the solution. A finite potential energy still does: the integrand $r^2g^2/r$ behaves as $r^{-1-2\gamma}$ for $g_2$, which diverges for every $\gamma>0$, and as $r^{2\gamma-1}$ for the regular solution, which converges.

## Where the power law holds

For the pure Coulomb potential $\mu=\zeta(1+r/b)$, with

$$
b=\frac{Z}{2c^2+E}.
$$

At $r=b$ the potential depth equals $2c^2+E$. The power law is reached for $r\ll b$. To find the first correction at $E=0$, set $t=r/b$ and $h=h_++h_1t$ in (7). The terms linear in $t$ give

$$
h_1=-2\gamma h_1-\zeta h_+^2-\frac L\zeta .
$$

With $s=\gamma-1=\zeta h_+$, the local exponent $\mu h$ is therefore

$$
\frac{d\ln g}{d\ln r}=s+\left[s-\frac{s^2+L}{1+2\gamma}\right]t+O(t^2).
$$

For $Z=80$ and $E=0$, $b=1.127\times10^{-3}$ angstrom. The bracket is $-0.2016$ for $l=0$, which predicts $-0.2083$ at $t=0.1$; the integration gives $-0.2084$. For $l=1$ the bracket is $0.0680$, which predicts $0.6375$ against $0.6365$. At $t=1$ the integrated values are $-0.4064$ and $0.6343$. The $p$ exponent thus turns down again between these two radii, which the linear term cannot describe.

The limit of small $\zeta$ needs care. At fixed $l\ge1$, $\gamma-1$ tends to $\sqrt{l^2+l+1}-1$, not to the nonrelativistic exponent $l$. There is no contradiction, because $b$ shrinks at the same time. For $b\ll r\ll1/Z$ one has $M\approx1$ and the Coulomb term is still weak, so the radial equation reduces to $r^2g''+2rg'-Lg=0$, with powers $r^l$ and $r^{-l-1}$. Any admixture of the second power dies out as $r$ increases. For $Z=1$, $l=1$ and $E=0$ the local exponent rises from $0.7321$ at $r=10^{-4}b$, close to $\sqrt3-1$, through $0.8316$ at $r=b$ to $0.9948$ at $r=200b$, which is about its maximum; farther out the Coulomb term lowers it again. For $Z=80$ the length $1/Z$ is only $5.9$ times $b$, so there is no wide interval in which $r^l$ could appear.

A nucleus of finite size changes the innermost behaviour. Its potential is finite at the origin, so $M$ is finite there and the same reduced equation applies as $r\to0$; the regular power is $r^l$. For a uniformly charged sphere of radius $7\times10^{-5}$ angstrom and $Z=80$, the integrated exponents close to its centre are 0, 1 and 2 for $l=0,1,2$. This radius is $0.062\,b$. The point-nucleus power law then describes at most an intermediate range between the nuclear radius and $b$, and not the limit $r\to0$. For this nucleus at $E=0$ that range is narrow. The local exponent lies within $0.02$ of $\gamma-1$ only for $0.08\,b<r<0.16\,b$ when $l=0$, from about $0.13\,b$ to $b$ when $l=1$, and nowhere when $l=2$.

## Values computed for the example and the checks

```
speed of light c = 137.035999 atomic units
Z = 80, Z*alpha = 0.583788, (Z*alpha)^2 = 0.340809
largest |measured - formula| exponent, all cases: 1.9e-08
Z = 80 exponents of g (dimensionless):
 l=0: scalar-rel. measured -0.18809, formula -0.18809
      Dirac j=l-1/2: none, Dirac j=l+1/2: -0.18809
      starting ratio phi/g = -0.32220
 l=1: scalar-rel. measured 0.63070, formula 0.63070
      Dirac j=l-1/2: -0.18809, Dirac j=l+1/2: 0.91290
      starting ratio phi/g = 1.08036
 l=2: scalar-rel. measured 1.58054, formula 1.58054
      Dirac j=l-1/2: 0.91290, Dirac j=l+1/2: 1.94265
      starting ratio phi/g = 2.70739
 l=3: scalar-rel. measured 2.55798, formula 2.55798
      Dirac j=l-1/2: 1.94265, Dirac j=l+1/2: 2.95717
      starting ratio phi/g = 4.38168
singular s solution non-normalizable up to Z = 118.68
length b at E=0, Z=80: 1.1272e-03 angstrom
length 1/Z, Z=80: 6.6147e-03 angstrom
local exponent d ln g / d ln r, Z=80, E=0:
 r/b=0.001: l=0 -0.1883, l=1 0.6308
 r/b=0.01: l=0 -0.1901, l=1 0.6314
 r/b=0.1: l=0 -0.2084, l=1 0.6365
 r/b=1: l=0 -0.4064, l=1 0.6343
length b at E=0, Z=1: 1.4090e-05 angstrom
sqrt(3)-1 = 0.73205
local exponent, Z=1, l=1, E=0:
 r/b=0.0001: 0.7321
 r/b=0.1: 0.7474
 r/b=1: 0.8316
 r/b=10: 0.9589
 r/b=200: 0.9948
1s energy Z=80, scalar-rel. shooting: -96115.843 eV
1s energy Z=80, Dirac closed form: -96115.843 eV
1s energy Z=80, nonrelativistic: -87076.436 eV
finite nucleus radius: 7.0e-05 angstrom, R/b = 0.0621
exponents inside it, l=0,1,2: 0.00000, 1.00000, 2.00000
```
